# Sheet density of a quarter monolayer of phosphorus on Si(001)

**Question**

I am working through an exercise on phosphorus delta layers in silicon. A Si(001) surface carries one quarter of a monolayer of phosphorus, and I have to give the sheet density in atoms per square centimetre. I have tried two ways and they disagree by a factor of four.

First, I drew the cubic cell, with lattice constant \(a=0.5431\) nm, and looked at its top face. It has four corner atoms, each shared by four faces, so I counted one atom per \(a^2\). A quarter of that is \(0.25/a^2\approx 0.85\) atoms per nm².

Second, I started from the bulk density \(n\), about 50 atoms per nm³, and took \(n^{2/3}\) as the number per unit area. A quarter of that is about 3.4 atoms per nm².

Which one is right? I have also read that the surface atoms pair up into dimers. Does that change what "a quarter" means? And is the answer also the number of electrons in the layer?

**Answer**

Neither is right: the first is too small by a factor of two and the second too large by a factor of two. Both faults lie in the count of silicon atoms in one plane, so that count comes first.

**What a monolayer means here**

For this surface I take one monolayer (ML) to be one adsorbed atom per silicon atom of the ideal top plane, that is, the plane left when a perfect crystal is cut and no atom moves. The coverage \(\theta\) is the number of phosphorus atoms divided by the number of those silicon atoms. If \(N_{\rm ML}\) is the number of silicon atoms per unit area in the plane, the phosphorus sheet density is

\[
N_{\rm P}=\theta\,N_{\rm ML}.
\]

**Counting one plane**

The cubic cell of silicon holds eight atoms. In units of \(a\), and sorted by height, they sit at

- height 0: \((0,0)\) and \((\tfrac12,\tfrac12)\)
- height \(\tfrac14\): \((\tfrac14,\tfrac14)\) and \((\tfrac34,\tfrac34)\)
- height \(\tfrac12\): \((\tfrac12,0)\) and \((0,\tfrac12)\)
- height \(\tfrac34\): \((\tfrac34,\tfrac14)\) and \((\tfrac14,\tfrac34)\)

Each plane has two atoms per square of area \(a^2\). In your drawing of the face, the atom at \((\tfrac12,\tfrac12)\) is missing. With it the count is

\[
4\times\tfrac14+1=2,
\qquad\text{so}\qquad
N_{\rm ML}=\frac{2}{a^2}.
\]

The area per surface site is therefore \(a^2/2\). The nearest neighbour of a corner atom within the plane is the centre atom, at a distance of half the diagonal, \(\sqrt2\,a/2=a/\sqrt2\). The sites form a square mesh with this side, turned by 45 degrees from the cube edges, and its cell area \((a/\sqrt2)^2=a^2/2\) agrees with the count.

**Where the bulk estimate goes wrong**

The bulk density is \(n=8/a^3\). Raising it to the power two thirds gives

\[
n^{2/3}=\frac{8^{2/3}}{a^2}=\frac{4}{a^2},
\]

which is twice \(N_{\rm ML}\). The rule \(n^{2/3}\) would hold for a simple cubic crystal, where the distance between planes equals the distance between neighbours in a plane. In silicon the (001) planes are only \(a/4\) apart, while neighbours in a plane are \(a/\sqrt2\) apart. The atoms are spread over more planes, and each plane is emptier.

The correct way from the bulk to the plane is to multiply the volume density by the thickness that belongs to one plane:

\[
N_{\rm ML}=n\,\frac a4=\frac{8}{a^3}\,\frac a4=\frac{2}{a^2}.
\]

**The quarter monolayer**

With \(\theta=\tfrac14\),

\[
N_{\rm P}=\frac14\cdot\frac{2}{a^2}=\frac{1}{2a^2}.
\]

Each phosphorus atom has an area \(2a^2\) to itself, which is four surface sites. Now the numbers:

\[
a^2=(0.5431\ \text{nm})^2=0.2950\ \text{nm}^2,
\qquad
N_{\rm ML}=\frac{2}{0.2950\ \text{nm}^2}=6.78\ \text{nm}^{-2},
\]

\[
N_{\rm P}=0.25\times 6.78\ \text{nm}^{-2}=1.695\ \text{nm}^{-2}.
\]

One centimetre is \(10^7\) nm, so one square centimetre is \(10^{14}\) nm², and a density of 1 nm⁻² is \(10^{14}\) cm⁻². Hence

\[
N_{\rm P}\approx 1.7\times10^{14}\ \text{cm}^{-2}.
\]

**A check that does not use the lattice constant**

You can reach the same result from the mass density \(\rho\approx2.33\) g/cm³ and the molar mass \(M=28.09\) g/mol. With Avogadro's constant \(N_A\), they give \(n=\rho N_A/M=49.95\) nm⁻³. Since \(n=8/a^3\), we have \(1/a^2=(n/8)^{2/3}=n^{2/3}/4\), and

\[
N_{\rm P}=\frac{1}{2a^2}=\frac{n^{2/3}}{8}=1.695\ \text{nm}^{-2}.
\]

The mass density is given to three figures, so the agreement means something to about that level and no further.

**What the dimers change**

On the clean surface, neighbouring atoms of the top plane move towards each other and bond in pairs. The atoms shift sideways by a fraction of a site spacing, but none is added or removed. The density of silicon atoms stays \(2/a^2\), and with two atoms per dimer the density of dimers is \(1/a^2\).

I also counted atoms directly in a model crystal, inside a disc of radius 43.45 nm placed without regard to the cell edges. The flat top plane has 40210 atoms in the disc, or 6.780 nm⁻². After pairing the atoms, with a rough dimer length of 0.23 nm, the count gives 6.782 nm⁻² for atoms and 3.391 nm⁻² for dimers. The small differences from the formulas come from atoms that fall just inside or just outside the rim.

The dimers do matter for the wording. A quarter of a monolayer is one phosphorus atom per four silicon atoms, hence one per two dimers. If you read it as one per four dimers, you get \(0.25/a^2=0.85\) nm⁻². That is the same number as in your first attempt, although the reason is different.

**Does the pattern matter?**

The sheet density is a number per area, so it depends on how many sites are filled and not on which ones. Suppose the phosphorus atoms take every second site along both directions of the surface mesh. Their spacing is then \(2\times a/\sqrt2=\sqrt2\,a=0.768\) nm, and each has the area \((\sqrt2\,a)^2=2a^2=0.590\) nm², as it should. If every other row of this pattern is shifted by one site along the row, the shortest spacing is still \(\sqrt2\,a\), within a row, but each atom now has two neighbours at that distance instead of four. The area per atom does not change. The disc count gives 1.696 nm⁻² for both patterns.

If each site is filled at random with probability \(\theta\), the density is \(\theta N_{\rm ML}\) on average, and a finite patch scatters about it. For \(N\) sites the mean number of phosphorus atoms is \(\theta N\) and the variance is \(N\theta(1-\theta)\), so the relative scatter is

\[
\frac{\sqrt{N\theta(1-\theta)}}{\theta N}=\sqrt{\frac{1-\theta}{\theta N}}
=\sqrt{\frac{3}{40210}}\approx0.9\ \text{percent}.
\]

One random filling gave 1.677 nm⁻², about 1.1 percent below the mean, which is an ordinary fluctuation. The same formula shows that the scatter grows as the patch shrinks: with 100 sites it is already \(\sqrt{3/100}\approx17\) percent. For a very small device, the sheet density is an average and not a promise about the number of atoms in it.

**Atoms are not yet electrons**

The result counts phosphorus atoms. It is also the electron sheet density if each atom sits where it acts as a donor and gives one electron to the layer. If one atom in ten is inactive, the electron density is \(0.9\times1.695=1.53\) nm⁻², while the atom density is unchanged.

**Sheet density and volume density**

If all the phosphorus stays in a single plane once it is buried, one atom in four of that plane is phosphorus. If it spreads vertically over 1 nm, the sheet density is still 1.695 nm⁻², because that number is the sum over all depths. The mean volume density is then \(1.695\ \text{nm}^{-2}/1\ \text{nm}=1.695\) nm⁻³. Compared with 49.94 silicon sites per nm³, this is about 3.4 percent of the sites. Spreading dilutes the layer but does not change the answer to your exercise, as long as no phosphorus is lost.

**How this compares with a real layer**

Layers of this kind are made by dosing clean Si(001) with phosphine, heating briefly so that the phosphorus enters the surface, and growing silicon on top. The coverage reached in practice depends on the dose, on how the phosphine molecules break up on the surface and on the heating. The exercise takes \(\theta\) to be exactly 0.25, and since the atom density is proportional to \(\theta\), any relative error in the coverage carries over in full. The sizes below are rough or chosen for illustration, and each change is relative to the ideal 1.695 nm⁻² with everything else held fixed.

- An error of 0.02 ML in the coverage changes the density by \(0.02/0.25=8\) percent, up or down.
- If 3 percent of the surface silicon atoms are missing and a quarter of the remaining number is matched by phosphorus, the density falls by 3 percent.
- Cooling to 4 K shrinks lengths by roughly 0.02 percent. The number of atoms is fixed and the area shrinks twice as much, so the density rises by 0.04 percent.
- A wafer cut 0.5 degree away from (001) has terraces separated by steps. Per unit area of the tilted wafer, the density is lower by the factor \(\cos 0.5^\circ\), a change of about 0.004 percent.

Of these four, the coverage error is the largest. It alone puts the density anywhere between about 1.56 and 1.83 nm⁻², so the two figures in \(1.7\times10^{14}\) cm⁻² are as many as the quarter monolayer deserves. The further digits in the working serve to compare one count with another. The full set of values is in the numerical output below.

## Computed values

```
lattice constant a: 0.5431 nm
area of the a x a square: 0.2950 nm^2
area per surface site a^2/2: 0.1475 nm^2
side of the site square: 0.3840 nm
spacing of (001) planes a/4: 0.1358 nm
monolayer density 2/a^2: 6.781 nm^-2
monolayer density 2/a^2: 6.781e+14 cm^-2
coverage theta: 0.25 ML
phosphorus density: 1.695 nm^-2
phosphorus density: 1.695e+14 cm^-2
area per phosphorus atom 2a^2: 0.5899 nm^2
P spacing, square arrangement: 0.7681 nm
wrong answer, quarter per dimer: 0.848 nm^-2
disc radius for counting: 43.45 nm
Si atoms counted in disc: 40210
counted Si density, top plane: 6.780 nm^-2
counted Si density, dimerized: 6.782 nm^-2
counted dimer density: 3.391 nm^-2
counted P density, aligned: 1.696 nm^-2
counted P density, staggered: 1.696 nm^-2
counted P density, random: 1.677 nm^-2
expected scatter, random: 0.9 percent
rough mass density used: 2.33 g/cm^3
molar mass used: 28.09 g/mol
Si atoms per volume from these: 49.95 nm^-3
lattice constant from these: 0.5431 nm
P density from these: 1.695 nm^-2
coverage error assumed: 0.02 ML
  change of P density: +/- 8.0 percent
missing surface atoms: 3 percent
  change of P density: -3.0 percent
wafer miscut: 0.5 degree
  change of P density: -0.0038 percent
linear contraction to 4 K, rough: 0.02 percent
  change of P density: +0.040 percent
inactive donors assumed: 10 percent
  electron sheet density: 1.526 nm^-2
vertical spread assumed: 1.0 nm
  mean P volume density: 1.695 nm^-3
  Si volume density 8/a^3: 49.94 nm^-3
```
